# The Webster effect in a short n-base

Take the n-base of a silicon IGBT, next to the p-type anode that injects holes into it. When the hole density there rises far above the donor density and the electrons carry no net current, the holes move as if their diffusivity had doubled. This is the Webster effect. This guide derives it twice. At each **Predict** prompt, stop and commit to an answer before reading on.

## 1. The model and its conventions

The base is a one-dimensional layer from $x=0$, at the anode, to $x=W$, where holes are collected. Current is positive toward $+x$, and $q>0$ is the elementary charge. The premises are:

- The state is steady, and the temperature $T$ is uniform. Write $V_T=kT/q$.
- The donors are fully ionized, with uniform density $N$.
- The layer is quasi-neutral, so the electron density is $n=p+N$.
- Both carriers are non-degenerate, and the hole mobility $\mu_p$ is constant. The hole diffusivity is $D_p=\mu_pV_T$.
- The hole density is $p(0)=p_0$ at the anode and $p(W)=0$ at the collecting plane.
- Recombination and generation in the layer are left out. This is the meaning of "short" here, however many micrometres $W$ may be.
- The anode injects holes but accepts no electrons.

**Predict.** What do the last two premises say about the electron current density $J_n$ inside the layer?

Without recombination or generation, steady electron continuity gives $dJ_n/dx=0$. Since $J_n=0$ at the anode, $J_n=0$ throughout the layer. The same continuity argument makes the hole current density $J$ independent of $x$.

With $u_0=p_0/N$, the results to be derived are

$$J=-qD_p\,\frac{2p+N}{p+N}\,\frac{dp}{dx},\tag{1}$$

$$J=\frac{qD_p}{W}\left[2p_0-N\ln\left(1+\frac{p_0}{N}\right)\right],\tag{2}$$

$$\tau=\frac{W^2}{D_p}\,\frac{u_0^2-u_0+\ln(1+u_0)}{\left[2u_0-\ln(1+u_0)\right]^2}.\tag{3}$$

Here $\tau=Q/J$ is the transit time, and $Q=q\int_0^W p\,dx$ is the stored hole charge per area.

## 2. First derivation: find the field, then integrate over density

### The field that holds the electrons back

Neutrality makes the electron density follow the hole density, so electrons are also most numerous at the anode. They tend to diffuse toward $+x$.

**Predict.** Which way must the electric field $E$ point to cancel this flow? Does it help or hinder the holes?

The force on an electron is $-qE$. To push electrons back toward $-x$, the field must point toward $+x$. That field drives holes toward $+x$, in the direction in which they already diffuse.

For the size of the field, set the sum of electron drift and diffusion to zero, with $D_n=\mu_nV_T$:

$$0=q\mu_n nE+q\mu_nV_T\frac{dn}{dx}.$$

Since $N$ is uniform, $dn/dx=dp/dx$, and therefore

$$E=-\frac{V_T}{p+N}\frac{dp}{dx}.\tag{4}$$

The electron mobility has cancelled.

### The hole current

The hole current is also a sum of drift and diffusion:

$$J=q\mu_p pE-qD_p\frac{dp}{dx}.$$

Insert (4) and use $\mu_pV_T=D_p$:

$$J=-qD_p\left[\frac{p}{p+N}+1\right]\frac{dp}{dx}
=-qD_p\,\frac{2p+N}{p+N}\,\frac{dp}{dx}.$$

This is (1). The local effective diffusivity, defined by $J=-qD_{\rm eff}\,dp/dx$, is

$$D_{\rm eff}(p)=D_p\left[2-\frac{N}{p+N}\right].\tag{5}$$

It equals $D_p$ at $p=0$, rises with $p$, and tends to $2D_p$ for $p\gg N$.

**Predict.** At high injection, what share of the hole current is drift?

In the bracket above, drift contributes $p/(p+N)$ and diffusion contributes 1. The drift share is therefore $p/(2p+N)$, which tends to one half. The doubling is this added drift current, written as if it were diffusion.

### Integrating the current

The gradient in (1) varies with position, but $J$ does not. Multiply by $dx$ and integrate from the anode to the collecting plane:

$$JW=qD_p\int_0^{p_0}\frac{2p+N}{p+N}\,dp
=qD_p\int_0^{p_0}\left[2-\frac{N}{p+N}\right]dp.$$

The minus sign in (1) has reversed the limits. The integral is $2p_0-N\ln(1+p_0/N)$, which gives (2).

### The stored charge

**Predict.** Must $p(x)$ be found explicitly before the stored charge can be calculated?

No. Equation (1) gives $dx=-(qD_p/J)\,(2p+N)/(p+N)\,dp$, so the charge is also an integral over density:

$$Q=\frac{q^2D_p}{J}\int_0^{p_0}\frac{p(2p+N)}{p+N}\,dp.$$

Division gives

$$\frac{p(2p+N)}{p+N}=2p-N+\frac{N^2}{p+N},$$

and hence

$$Q=\frac{q^2D_p}{J}\left[p_0^2-Np_0+N^2\ln\left(1+\frac{p_0}{N}\right)\right].$$

Divide by $J$, insert (2), and set $p_0=u_0N$. The factors of $q$ and $N$ cancel, leaving (3).

## 3. Second derivation: use quasi-Fermi energies

This route starts again from the premises of Section 1. It uses neither the field nor a separation into drift and diffusion.

### One level is flat

Let $F_n$ and $F_p$ be the electron and hole quasi-Fermi energies. The currents are

$$J_n=\mu_n n\frac{dF_n}{dx},\qquad J=\mu_p p\frac{dF_p}{dx}.$$

**Predict.** What does $J_n=0$ imply for $F_n$?

Since $\mu_n n>0$, $F_n$ is constant. Define the splitting $\Delta=F_n-F_p$. Then $dF_p/dx=-d\Delta/dx$ and

$$J=-\mu_p p\frac{d\Delta}{dx}.\tag{6}$$

For non-degenerate carriers with a uniform intrinsic density $n_i$,

$$pn=n_i^2e^{\Delta/kT}.\tag{7}$$

Taking the logarithm of (7) and then its differential gives

$$d\Delta=kT\left(d\ln p+d\ln n\right).\tag{8}$$

The intrinsic density has dropped out. With $n=p+N$, equations (6) and (8) give

$$J=-\mu_pkT\left[1+\frac{p}{p+N}\right]\frac{dp}{dx}.$$

Because $\mu_pkT=qD_p$, this is (1) again.

### The current as two contributions

Now integrate (6) across the layer, using (8) for the splitting:

$$JW=\mu_pkT\left[\int p\,d\ln p+\int p\,d\ln n\right].$$

Both integrals run from the collecting plane to the anode.

**Predict.** Each integral supplies one term $p_0$. Which one also supplies the logarithm?

The first integral is $\int_0^{p_0}dp=p_0$. It remains finite although $\Delta\to-\infty$ as $p\to0$. In the second integral, write $p=n-N$. The electron density runs from $N$ to $N+p_0$, so

$$\int_N^{N+p_0}(n-N)\,\frac{dn}{n}=p_0-N\ln\left(1+\frac{p_0}{N}\right).$$

Their sum reproduces (2). The electron integral supplies the second $p_0$ and the logarithm.

### The charge from the density product

From (7), $d(pn)/dx=(pn/kT)\,d\Delta/dx$. Substitution into (6) gives

$$Jn=-qD_p\frac{d(pn)}{dx}.\tag{9}$$

**Predict.** What appears on the left when (9) is integrated over the layer?

It is $J$ times the number of electrons per area. Neutrality makes that number $NW+Q/q$. The product $pn$ is $p_0(p_0+N)$ at the anode and zero at the collecting plane, so

$$J\left(NW+\frac{Q}{q}\right)=qD_p\,p_0(p_0+N).\tag{10}$$

Let $h_0=2u_0-\ln(1+u_0)$. Equation (2) is then $J=qD_pNh_0/W$, and (10) gives

$$\frac{Q}{q}=NW\left[\frac{u_0(u_0+1)}{h_0}-1\right].$$

Dividing $Q$ by $J$ yields

$$\tau=\frac{W^2}{D_p}\,\frac{u_0(u_0+1)-h_0}{h_0^2}.$$

The numerator is $u_0^2-u_0+\ln(1+u_0)$, so this is (3). Here the charge came from a balance over the whole layer, without the charge integral of Section 2.

## 4. The two limits

**Predict.** If the effective diffusivity doubles, what happens to the transit time $W^2/(2D_p)$?

For $u_0\ll1$, use $\ln(1+u_0)=u_0-u_0^2/2+\dots$. The numerator in (3) tends to $u_0^2/2$ and the denominator to $u_0^2$. For $u_0\gg1$, they tend to $u_0^2$ and $4u_0^2$. Thus

| Limit | Current density | Transit time |
|---|---|---|
| $p_0\ll N$ | $qD_pp_0/W$ | $W^2/(2D_p)$ |
| $p_0\gg N$ | $2qD_pp_0/W$ | $W^2/(4D_p)$ |

Between the limits, define a layer-averaged diffusivity by $\bar D=JW/(qp_0)$. Equation (2) gives $\bar D/D_p=2-\ln(1+u_0)/u_0$.

| $p_0/N$ | $\bar D/D_p$ | $\tau D_p/W^2$ |
|---:|---:|---:|
| 0.1 | 1.05 | 0.485 |
| 1 | 1.31 | 0.406 |
| 10 | 1.76 | 0.298 |
| 100 | 1.95 | 0.259 |

**Predict.** Does the local diffusivity double at every point when $p_0\gg N$?

No. At $x=W$ the hole density is zero, and (5) gives $D_{\rm eff}=D_p$. To see how thick the unaffected region is, define $h(u)=2u-\ln(1+u)$ and integrate (1) from $x$ to $W$:

$$\frac{W-x}{W}=\frac{h(p/N)}{h(u_0)}.\tag{11}$$

The region with $p<aN$, for a fixed number $a$, occupies the fraction $h(a)/h(u_0)$ of the layer. Since $\ln(1+u_0)\le u_0$, we have $h(u_0)\ge u_0$. The fraction therefore tends to zero as $u_0\to\infty$, which is how the average can reach $2D_p$.

## 5. A worked layer

Take a model silicon layer at 300 K with these assumed parameters: thickness 50 µm, donor density 10¹⁵ cm⁻³, anode-side hole density 2 × 10¹⁶ cm⁻³ and hole mobility 450 cm²/(V s). The relation $D_p=\mu_pV_T$ gives 11.6 cm²/s.

**Predict.** Will the current be slightly below or slightly above twice the low-injection expression $qD_pp_0/W$?

The logarithm in (2) is subtracted, so it is below. The low-injection expression gives 7.46 A/cm², whereas (2) gives 13.8 A/cm². Their ratio is 1.85. At the anode, drift carries the share 0.488 of the hole current.

Equation (3) gives a transit time of 0.603 µs. The low- and high-injection limits for the same layer are 1.07 µs and 0.537 µs.

### Is the solution consistent with neutrality?

Eliminate $dp/dx$ from (4) by means of (1):

$$E=\frac{J}{q\mu_p(2p+N)}.$$

The field grows toward the collecting plane. By Gauss's law, this requires a space charge $\varepsilon\,dE/dx$, where $\varepsilon$ is the permittivity. Differentiate $E$, use (1) once more, and divide the space charge by $qn$:

$$\delta=\frac{\varepsilon}{qn}\frac{dE}{dx}
=\frac{2\varepsilon J^2}{q^3\mu_pD_p(2p+N)^3}.\tag{12}$$

**Predict.** Where is $\delta$ largest?

It is largest where $p$ is smallest, at $x=W$. With the compiled static dielectric constant 11.7 for silicon (300 K; Ioffe Institute), its value there is 0.0183. The space charge implied by the solution is thus less than one fiftieth of $qn$ throughout this model layer.

### Is the layer short?

Suppose holes recombine at the rate $p/\tau_r$ per volume, with an assumed lifetime $\tau_r$ of 50 µs. Evaluated on the profile already found, the recombination current is $Q/\tau_r$. Its ratio to $J$ is $\tau/\tau_r$, here 0.0121.

Each recombining hole also needs an electron. With no electrons crossing the anode, an electron current density $Q/\tau_r$ must enter at $x=W$. The premises of no recombination and no electron current therefore call for the same condition, $\tau\ll\tau_r$.

## 6. What each route assumes

Both routes use all the premises of Section 1 to reach (2) and (3). They differ in the physical laws that they add.

**The field route** writes each current as drift plus diffusion. It assumes that the same electric field acts on electrons and holes, and that the Einstein relation $D=\mu V_T$ holds for both. Neutrality and uniform doping enter at once, when $dn/dx$ is replaced by $dp/dx$ in (4).

**The quasi-Fermi route** assumes that each current is proportional to the gradient of its own quasi-Fermi energy. It also assumes the non-degenerate product law (7), with uniform $n_i$. The value of $n_i$ is not needed. Neutrality and uniform doping enter later, when $n$ is replaced by $p+N$. Equation (9) requires neither of them.

Neither route needs a value for the electron mobility: it cancels in the first, and a positive value suffices in the second.

## 7. Check yourself

**Problem 1.** In the worked layer, how far from the anode does the local diffusivity remain above 1.9 $D_p$?

*Answer.* Solving (5) for the boundary gives $p/N=$ 9.00. Equation (11) places this density at a depth of 28.8 µm. Since $p$ falls with $x$ and $D_{\rm eff}$ rises with $p$, the condition holds from the anode to that depth.

**Problem 2.** Consider just a sublayer of thickness $d$ next to the anode, with hole density $p_1$ at its far side and $0\le p_1<p_0$. Find the current and compare it with the doubled-diffusivity expression $2qD_p(p_0-p_1)/d$.

*Answer.* Integrating (1) between the two densities gives

$$J=\frac{qD_p}{d}\left[2(p_0-p_1)-N\ln\frac{p_0+N}{p_1+N}\right].$$

Apply $\ln(1+z)\le z$ with $z=(p_0-p_1)/(p_1+N)$. The current lies below the doubled-diffusivity expression by at most the fraction $N/[2(p_1+N)]$. The doubling therefore applies to the whole sublayer when even its far side satisfies $p_1\gg N$.